# The Quartic Landau Coefficient of a Second-Order Ferroelectric: a program that tests the result

```python
"""Quartic coefficient of a second-order ferroelectric.

Energy density: F = A P^2/2 + b P^4/4 + c P^6/6 - E P, A = a (T - T0).
Result under test: b = dT / (eps0 C Ps^2), with c = 0, where
  C  = Curie constant, chi = C/(T - T0) above T0,
  Ps = spontaneous polarization at dT = T0 - T below T0,
  a  = 1/(eps0 C).
Equilibria are found numerically from the energy polynomial.
All quantities inside the program are in SI units.
"""
import numpy as np
from scipy.constants import epsilon_0 as eps0
from scipy.optimize import brentq, minimize, minimize_scalar

curie = 150000.0
p_s = 0.2
d_t = 50.0

a = 1.0 / (eps0 * curie)
b = d_t / (eps0 * curie * p_s**2)


def lowest_state(energy_coefficients):
    """Magnitude of P at the lowest stationary point of a polynomial."""
    roots = np.roots(np.polyder(energy_coefficients))
    real = roots[np.abs(roots.imag) < 1e-9].real
    energies = np.polyval(energy_coefficients, real)
    return abs(real[np.argmin(energies)])


def polarization(A, quartic, sixth=0.0, field=0.0):
    return lowest_state(np.array(
        [sixth / 6, 0.0, quartic / 4, 0.0, A / 2, -field, 0.0]))


def susceptibility(A):
    """Small-field slope dP/dE divided by eps0."""
    low, high = 100.0, 200.0
    rise = polarization(A, b, field=high) - polarization(A, b, field=low)
    return rise / (high - low) / eps0


# Curie law above T0, at two temperatures
for above in (10.0, 50.0):
    assert abs(susceptibility(a * above) * above / curie - 1) < 1e-4
chi_above = susceptibility(a * d_t)

# Spontaneous polarization and halved Curie constant below T0
p_found = polarization(-a * d_t, b)
assert abs(p_found / p_s - 1) < 1e-9
chi_below = susceptibility(-a * d_t)
assert abs(chi_below * 2 * d_t / curie - 1) < 1e-4

# Continuous onset: P shrinks as the square root of the distance to T0
p_near = polarization(-a * d_t / 10000, b)
assert abs(p_near / (p_s / 100) - 1) < 1e-6


# Search for beta in F = alpha P^2 + beta P^4 from a given polarization
def search_beta(target):
    alpha = -d_t / (2 * eps0 * curie)

    def mismatch(beta):
        return lowest_state(np.array([beta, 0.0, alpha, 0.0, 0.0])) - target
    return brentq(mismatch, 1e7, 1e10, rtol=1e-12)


beta = search_beta(p_s)
assert abs(4 * beta / b - 1) < 1e-8
b_low_reading = 4 * search_beta(0.95 * p_s)
assert abs(b_low_reading * 0.95**2 / b - 1) < 1e-8

# Sixth-order term: one data point fixes only b + c Ps^2
sixth_results = []
for c in (1e9, 1e10):
    b_true = b - c * p_s**2
    assert b_true > 0
    assert abs(polarization(-a * d_t, b_true, c) / p_s - 1) < 1e-9
    p_half = polarization(-a * d_t / 2, b_true, c)
    ratio = (p_half / p_s)**2
    assert ratio > 0.5
    sixth_results.append((c, b_true, ratio))
ratio_quartic = (polarization(-a * d_t / 2, b) / p_s)**2
assert abs(ratio_quartic - 0.5) < 1e-9

# Clamping: direct minimization with strain free and with strain zero
stiffness = 1e11
electrostriction = 0.1


def energy_with_strain(p, strain):
    landau = -a * d_t * p**2 / 2 + b * p**4 / 4
    elastic = stiffness * (strain - electrostriction * p**2)**2 / 2
    return (landau + elastic) / 1e5


free = minimize(lambda v: energy_with_strain(v[0], 1e-3 * v[1]),
                [0.15, 1.0], method="Nelder-Mead",
                options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 4000})
p_free, strain_free = free.x[0], 1e-3 * free.x[1]
assert abs(p_free / p_s - 1) < 1e-4
assert abs(strain_free / (electrostriction * p_s**2) - 1) < 1e-4
clamped = minimize_scalar(lambda p: energy_with_strain(p, 0.0),
                          bounds=(0.01, 0.5), method="bounded",
                          options={"xatol": 1e-10})
p_clamped = clamped.x
b_clamped = b + 2 * stiffness * electrostriction**2
assert abs(p_clamped / np.sqrt(a * d_t / b_clamped) - 1) < 1e-5

# Imperfect screening: loss of the uniform polar state
f_limit = d_t / curie
assert polarization(-a * d_t + 0.99 * f_limit / eps0, b) > 0.01
assert polarization(-a * d_t + 1.01 * f_limit / eps0, b) < 1e-9
f_example = 1e-4
p_screen = polarization(-a * d_t + f_example / eps0, b)
field_bare = p_s / eps0

print(f"Vacuum permittivity eps0: {eps0:.4e} F/m")
print(f"Curie constant C: {curie:.0f} K")
print(f"Distance below T0: {d_t:.0f} K")
print(f"Spontaneous polarization Ps: {p_s:.2f} C/m^2")
print(f"Ps converted: {p_s * 100:.0f} uC/cm^2")
print(f"Coefficient a: {a:.4e} J m/(C^2 K)")
print(f"Product a*dT: {a * d_t:.4e} J m/C^2")
print(f"Ps squared: {p_s**2:.3f} C^2/m^4")
print(f"Quartic coefficient b (prefactor 1/4): {b:.4e} J m^5/C^4")
print(f"beta in alpha P^2 + beta P^4: {beta:.4e} J m^5/C^4")
print(f"Ps found from energy minimum: {p_found:.6f} C/m^2")
print(f"P at {d_t / 10000:.3f} K below T0: {p_near:.5f} C/m^2")
print(f"chi at 50 K above T0: {chi_above:.0f} (no unit)")
print(f"chi at 50 K below T0: {chi_below:.0f} (no unit)")
print(f"b if C/2 is wrongly used as C: {d_t/(eps0*curie/2*p_s**2):.4e}"
      " J m^5/C^4")
print(f"b if Ps is read 5% low: {b_low_reading:.4e} J m^5/C^4")
print(f"  excess over b: {100 * (b_low_reading / b - 1):.1f} %")
print(f"P^2 ratio, 25 K to 50 K, c = 0: {ratio_quartic:.3f} (no unit)")
for c, b_true, ratio in sixth_results:
    print(f"Rough sixth-order c: {c:.0e} J m^9/C^6")
    print(f"  share of c Ps^2 in the result: {100*c*p_s**2/b:.1f} %")
    print(f"  remaining b: {b_true:.3e} J m^5/C^4")
    print(f"  P^2 ratio, 25 K to 50 K: {ratio:.3f} (no unit)")
print(f"Rough stiffness K: {stiffness:.0e} Pa")
print(f"Rough electrostriction Q: {electrostriction:.1f} m^4/C^2")
print(f"Free spontaneous strain: {100 * strain_free:.2f} %")
print(f"Quartic coefficient, clamped: {b_clamped:.3e} J m^5/C^4")
print(f"Polarization, clamped: {p_clamped:.3f} C/m^2")
print(f"Unscreened field Ps/eps0: {field_bare / 1e8:.0f} MV/cm")
print(f"Unscreened fraction that removes P: {f_limit:.2e} (no unit)")
print(f"P at unscreened fraction {f_example:.0e}: {p_screen:.3f} C/m^2")
print("PASS")
```

Printed output:

```
Vacuum permittivity eps0: 8.8542e-12 F/m
Curie constant C: 150000 K
Distance below T0: 50 K
Spontaneous polarization Ps: 0.20 C/m^2
Ps converted: 20 uC/cm^2
Coefficient a: 7.5294e+05 J m/(C^2 K)
Product a*dT: 3.7647e+07 J m/C^2
Ps squared: 0.040 C^2/m^4
Quartic coefficient b (prefactor 1/4): 9.4117e+08 J m^5/C^4
beta in alpha P^2 + beta P^4: 2.3529e+08 J m^5/C^4
Ps found from energy minimum: 0.200000 C/m^2
P at 0.005 K below T0: 0.00200 C/m^2
chi at 50 K above T0: 3000 (no unit)
chi at 50 K below T0: 1500 (no unit)
b if C/2 is wrongly used as C: 1.8823e+09 J m^5/C^4
b if Ps is read 5% low: 1.0429e+09 J m^5/C^4
  excess over b: 10.8 %
P^2 ratio, 25 K to 50 K, c = 0: 0.500 (no unit)
Rough sixth-order c: 1e+09 J m^9/C^6
  share of c Ps^2 in the result: 4.3 %
  remaining b: 9.012e+08 J m^5/C^4
  P^2 ratio, 25 K to 50 K: 0.511 (no unit)
Rough sixth-order c: 1e+10 J m^9/C^6
  share of c Ps^2 in the result: 42.5 %
  remaining b: 5.412e+08 J m^5/C^4
  P^2 ratio, 25 K to 50 K: 0.602 (no unit)
Rough stiffness K: 1e+11 Pa
Rough electrostriction Q: 0.1 m^4/C^2
Free spontaneous strain: 0.40 %
Quartic coefficient, clamped: 2.941e+09 J m^5/C^4
Polarization, clamped: 0.113 C/m^2
Unscreened field Ps/eps0: 226 MV/cm
Unscreened fraction that removes P: 3.33e-04 (no unit)
P at unscreened fraction 1e-04: 0.167 C/m^2
PASS
```
